# The waist of a converging ion beam under its own space charge: a program that tests the result

```python
"""Waist of a converging uniform round ion beam in a field-free drift.

Result under test: R_min = R0 exp(-s^2/(2K)), K = q I/(2 pi eps0 m v^3).
R0: initial edge radius; s: size of the initial inward slope dR/dz;
q, m, v: ion charge, mass, axial speed; I: beam current.
Also tested: waist distance R0 sqrt(2/K) D(s/sqrt(2K)), D = Dawson function,
and the waist with edge emittance e (four times the rms emittance).
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

q, eps0 = const.e, const.epsilon_0
mass_u = 11.009
m = mass_u * const.atomic_mass
voltage, current = 10e3, 1e-3
R0, slope = 20e-3, 50e-3
emittance = 20e-6          # m rad, rough
pipe_radius = 50e-3
pressure_torr, temperature = 1e-5, 300.0
cross_section = 1e-19      # m^2, rough and generous
v = np.sqrt(2 * q * voltage / m)
K = q * current / (2 * np.pi * eps0 * m * v**3)


def waist_radius(k, s):
    return R0 * np.exp(-s**2 / (2 * k))


def waist_distance(k, s):
    return R0 * np.sqrt(2 / k) * dawsn(s / np.sqrt(2 * k))


def waist_with_emittance(k, s, e):
    def slope_squared(r):
        return s**2 + 2*k*np.log(r/R0) + e**2*(1/R0**2 - 1/r**2)
    return brentq(slope_squared, 1e-5 * R0, R0, xtol=1e-14)


# Field of a uniformly charged disc of parallel lines, summed directly.
# Polar coordinates about the field point remove the singularity.
angles = (np.arange(20000) + 0.5) * 2 * np.pi / 20000


def disc_field(x):
    """Field at r = x R in units of line charge/(2 pi eps0 R)."""
    root = np.sqrt(np.maximum(1 - (x * np.sin(angles))**2, 0))
    reach = -x * np.cos(angles) + root
    return -2 * np.mean(np.cos(angles) * reach)


for x in (0.3, 0.7, 1.0):
    assert abs(disc_field(x) - x) < 1e-6
depression = current/(2*np.pi*eps0*v) * quad(disc_field, 0, 1)[0]
assert abs(depression / voltage / K - 1) < 1e-5


def envelope_waist(k, s):
    """Integrate R'' = k/R to the waist; return radius and distance."""
    def turning(z, y):
        return y[1]
    turning.terminal, turning.direction = True, 1
    sol = solve_ivp(lambda z, y: [y[1], k / y[0]], (0, 10/np.sqrt(k)),
                    [1.0, -s], events=turning, rtol=1e-10, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return R0 * sol.y_events[0][0][0], R0 * sol.t_events[0][0]


for exponent in (0.1, 0.6, 1.5, 4.0):
    trial_slope = np.sqrt(2 * K * exponent)
    radius, distance = envelope_waist(K, trial_slope)
    assert abs(radius / waist_radius(K, trial_slope) - 1) < 1e-6
    assert abs(distance / waist_distance(K, trial_slope) - 1) < 1e-6

# Furthest waist: condition from the formula against a numerical search.
a_far = brentq(lambda a: 2 * a * dawsn(a) - 1, 0.5, 1.5)
slope_far = a_far * np.sqrt(2 * K)
distance_far = waist_distance(K, slope_far)
search = minimize_scalar(lambda s: -envelope_waist(K, s)[1],
                         bounds=(0.3*np.sqrt(K), 3*np.sqrt(K)),
                         method="bounded", options={"xatol": 1e-6})
assert abs(-search.fun / distance_far - 1) < 1e-6
assert abs(search.x / slope_far - 1) < 1e-2
assert abs(distance_far / (R0 / slope_far) - 1) < 1e-9

# Cylindrical charge shells moved in time by Newton's law, without K.
number = 400
enclosed = (np.arange(number) + 0.5) / number


def shell_waist(start):
    r = start * R0 / np.sqrt(2 * np.mean(start**2))
    first = r.copy()
    velocity = -slope * v * r / R0
    dz = 0.25e-3
    dt = dz / v

    def acceleration(radii):
        order = np.argsort(radii)
        charge_inside = np.empty(number)
        charge_inside[order] = enclosed
        field = current * charge_inside / (2*np.pi*eps0*v*radii)
        return q * field / m

    acc = acceleration(r)
    sizes = [R0]
    for _ in range(2000):
        velocity = velocity + 0.5 * dt * acc
        r = r + dt * velocity
        acc = acceleration(r)
        velocity = velocity + 0.5 * dt * acc
        sizes.append(np.sqrt(2 * np.mean(r**2)))
    lowest = int(np.argmin(sizes))
    return sizes[lowest], lowest * dz, np.ptp(r / first)


Rm, zm = waist_radius(K, slope), waist_distance(K, slope)
shell_R, shell_z, spread = shell_waist(np.sqrt(enclosed))
assert abs(shell_R / Rm - 1) < 1e-4
assert abs(shell_z / zm - 1) < 2e-3
assert spread < 1e-9       # uniform density and laminar flow persist
parabolic_R, parabolic_z, parabolic_spread = shell_waist(
    np.sqrt(1 - np.sqrt(1 - enclosed)))
assert parabolic_spread > 1e-3   # linear flow is lost for this profile

# Particle ensemble with emittance in the linear self-field.
neutral_fraction = 0.9
K_neutral = K * (1 - neutral_fraction)
rng = np.random.default_rng(4)
pos, random_slope = rng.normal(size=(2, 300))
pos *= R0 / (2 * np.sqrt(np.mean(pos**2)))
random_slope -= pos * np.mean(pos * random_slope) / np.mean(pos**2)
random_slope *= emittance / (4 * np.sqrt(
    np.mean(pos**2) * np.mean(random_slope**2)))
ray = random_slope - slope * pos / R0
step, ensemble_R = 0.1e-3, R0
for _ in range(5500):
    ray = ray + 0.5 * step * K_neutral * pos / (4 * np.mean(pos**2))
    pos = pos + step * ray
    ray = ray + 0.5 * step * K_neutral * pos / (4 * np.mean(pos**2))
    ensemble_R = min(ensemble_R, 2 * np.sqrt(np.mean(pos**2)))
R_neutral = waist_radius(K_neutral, slope)
R_neutral_e = waist_with_emittance(K_neutral, slope, emittance)
assert abs(ensemble_R / R_neutral_e - 1) < 1e-3

# Sizes of neglected effects for the example.
R_e = waist_with_emittance(K, slope, emittance)
wall_drop = depression * (1 + 2 * np.log(pipe_radius / Rm))
K_slow = K * (1 - wall_drop / voltage)**-1.5
gas_density = pressure_torr * const.torr / (const.k * temperature)
neutral_time = 1 / (gas_density * cross_section * v)
transit_time = zm / v


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"ion mass: {mass_u:.3f} u")
print(f"accelerating voltage: {voltage/1e3:.1f} kV")
print(f"beam current: {current*1e3:.2f} mA")
print(f"initial radius R0: {R0*1e3:.1f} mm")
print(f"inward slope s: {slope*1e3:.1f} mrad")
print(f"ion speed: {v:.4e} m/s")
print(f"perveance K: {K:.4e} (dimensionless)")
print(f"exponent s^2/(2K): {slope**2/(2*K):.4f} (dimensionless)")
print(f"a = s/sqrt(2K): {slope/np.sqrt(2*K):.4f} (dimensionless)")
print(f"Dawson D(a): {dawsn(slope/np.sqrt(2*K)):.4f} (dimensionless)")
print(f"waist radius, formula: {Rm*1e3:.3f} mm")
print(f"waist radius, shell simulation: {shell_R*1e3:.3f} mm")
print(f"waist distance, formula: {zm*1e3:.1f} mm")
print(f"waist distance, shell simulation: {shell_z*1e3:.1f} mm")
print(f"ballistic focal length R0/s: {R0/slope*1e3:.1f} mm")
print(f"a for furthest waist: {a_far:.4f} (dimensionless)")
print(f"slope for furthest waist: {slope_far*1e3:.2f} mrad")
print(f"furthest waist distance: {distance_far*1e3:.1f} mm")
print(f"waist radius at that slope: {waist_radius(K,slope_far)*1e3:.3f} mm")
print(f"edge emittance, rough: {emittance*1e6:.1f} mm mrad")
print(f"e^2/(K Rm^2): {emittance**2/(K*Rm**2):.3e} (dimensionless)")
print(f"waist change from emittance: {percent(R_e,Rm):.3f} %")
print(f"axis-to-edge potential: {depression:.2f} V")
print(f"pipe radius: {pipe_radius*1e3:.1f} mm")
print(f"axis-to-pipe potential at waist: {wall_drop:.1f} V")
print(f"K change if all ions slowed so: {percent(K_slow,K):.2f} %")
print(f"waist change from that K: "
      f"{percent(waist_radius(K_slow,slope),Rm):.2f} %")
print(f"parabolic profile, rms waist change: "
      f"{percent(parabolic_R,Rm):.2f} %")
print(f"finite-slope size s^2: {100*slope**2:.3f} %")
print(f"magnetic/electric self-force: {(v/const.c)**2:.2e} (ratio)")
print(f"gas pressure: {pressure_torr:.1e} Torr")
print(f"gas temperature: {temperature:.0f} K")
print(f"rough gas cross-section: {cross_section*1e4:.1e} cm2")
print(f"gas neutralization time: {neutral_time*1e6:.1f} us")
print(f"transit time to waist: {transit_time*1e6:.3f} us")
print(f"charge-exchange loss to waist: "
      f"{100*(1-np.exp(-gas_density*cross_section*zm)):.2f} %")
print(f"neutralized fraction f: {neutral_fraction:.2f} (dimensionless)")
print(f"K(1-f): {K_neutral:.4e} (dimensionless)")
print(f"exponent at f: {slope**2/(2*K_neutral):.3f} (dimensionless)")
print(f"waist at f, no emittance: {R_neutral*1e3:.4f} mm")
print(f"waist at f, with emittance: {R_neutral_e*1e3:.4f} mm")
print(f"waist at f, particle ensemble: {ensemble_R*1e3:.4f} mm")
print(f"e^2/(K(1-f) R^2) at formula waist: "
      f"{emittance**2/(K_neutral*R_neutral**2):.1f} (dimensionless)")
print("tests ok")
```

It prints:

```
ion mass: 11.009 u
accelerating voltage: 10.0 kV
beam current: 1.00 mA
initial radius R0: 20.0 mm
inward slope s: 50.0 mrad
ion speed: 4.1867e+05 m/s
perveance K: 2.1467e-03 (dimensionless)
exponent s^2/(2K): 0.5823 (dimensionless)
a = s/sqrt(2K): 0.7631 (dimensionless)
Dawson D(a): 0.5257 (dimensionless)
waist radius, formula: 11.172 mm
waist radius, shell simulation: 11.172 mm
waist distance, formula: 320.9 mm
waist distance, shell simulation: 321.0 mm
ballistic focal length R0/s: 400.0 mm
a for furthest waist: 0.9241 (dimensionless)
slope for furthest waist: 60.55 mrad
furthest waist distance: 330.3 mm
waist radius at that slope: 8.514 mm
edge emittance, rough: 20.0 mm mrad
e^2/(K Rm^2): 1.493e-03 (dimensionless)
waist change from emittance: 0.051 %
axis-to-edge potential: 21.47 V
pipe radius: 50.0 mm
axis-to-pipe potential at waist: 85.8 V
K change if all ions slowed so: 1.30 %
waist change from that K: 0.75 %
parabolic profile, rms waist change: 0.27 %
finite-slope size s^2: 0.250 %
magnetic/electric self-force: 1.95e-06 (ratio)
gas pressure: 1.0e-05 Torr
gas temperature: 300 K
rough gas cross-section: 1.0e-15 cm2
gas neutralization time: 74.2 us
transit time to waist: 0.767 us
charge-exchange loss to waist: 1.03 %
neutralized fraction f: 0.90 (dimensionless)
K(1-f): 2.1467e-04 (dimensionless)
exponent at f: 5.823 (dimensionless)
waist at f, no emittance: 0.0592 mm
waist at f, with emittance: 0.6278 mm
waist at f, particle ensemble: 0.6278 mm
e^2/(K(1-f) R^2) at formula waist: 532.0 (dimensionless)
tests ok
```
